# Ewald potential at an oxygen site in cubic hafnia, and its sign

## Question

I am trying to understand why an oxygen vacancy in HfO₂ holds electrons. My model is cubic (fluorite) hafnia with formal point charges, Hf⁴⁺ and O²⁻, and cube edge $a=0.508$ nm. I want the electrostatic potential at an oxygen site due to all the other ions.

I added up $q/r$ over growing cubic blocks of neutral cells, sharing the ions on cell faces, edges and corners equally between neighbouring cells. With cells centred on Hf the result settles at 5.27 V. With cells centred on O it settles at 40.89 V. It is the same crystal, so which number is right, and how does Ewald summation decide?

I am also unsure about the sign. The site belongs to a negative ion, so shouldn't its potential be negative and repel electrons? And does the number tell me how deep the vacancy level lies below the conduction band?

## Answer

Both of your sums are legitimate. They use different zeros of potential. Ewald summation fixes the zero by making the average potential over the cell vanish.

**Setting up the sum**

Let $q_j$ be the charges in units of $e$, and let $k=e/(4\pi\varepsilon_0)=1.43996$ V nm. The cubic cell, of volume $\Omega=a^3$, holds four Hf on an fcc lattice and eight O at the quarter points. The Hf–O distance is $R_0=\sqrt3\,a/4=0.2200$ nm. The ions are rigid points, and the potential at an ion's site excludes that ion's own contribution.

Split each Coulomb term:

$$\frac1r=\frac{\operatorname{erfc}(\alpha r)}{r}+\frac{\operatorname{erf}(\alpha r)}{r}.$$

The first part is short-ranged and can be summed directly. The second is smooth. To find the charge density that produces it, apply the radial Laplacian:

$$\frac1r\frac{d^2}{dr^2}\operatorname{erf}(\alpha r)=\frac1r\frac{d}{dr}\left(\frac{2\alpha}{\sqrt\pi}e^{-\alpha^2r^2}\right)=-\frac{4\alpha^3}{\sqrt\pi}e^{-\alpha^2r^2}.$$

Poisson's equation for a unit charge reads $\nabla^2\phi=-4\pi\rho$ here, so $\rho=(\alpha^3/\pi^{3/2})e^{-\alpha^2r^2}$, a normalized Gaussian. Completing the square in its Fourier integral gives the transform $e^{-G^2/4\alpha^2}$.

For the periodic array of Gaussians, the Fourier coefficients of the density are

$$\rho_{\mathbf G}=\frac{e^{-G^2/4\alpha^2}}{\Omega}\sum_j q_je^{-i\mathbf G\cdot\mathbf r_j}.$$

Poisson's equation then gives $\phi_{\mathbf G}=4\pi k\rho_{\mathbf G}/G^2$ for $\mathbf G\ne0$. At $\mathbf G=0$ the density vanishes by neutrality and the equation leaves $\phi_0$ free. I set it to zero.

The short-range part also has zero mean, because

$$\frac1\Omega\sum_jq_j\int_0^\infty4\pi r\operatorname{erfc}(\alpha r)\,dr=\frac{\pi}{\alpha^2\Omega}\sum_jq_j=0.$$

The smooth part still contains the Gaussian of ion $i$ itself. At its centre $\operatorname{erf}(\alpha r)/r\to2\alpha/\sqrt\pi$, so this must be subtracted:

$$V_i=k\left[\sum_j{}'\frac{q_j\operatorname{erfc}(\alpha r_{ij})}{r_{ij}}+\frac{4\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{e^{-G^2/4\alpha^2}}{G^2}\sum_jq_j\cos\mathbf G\cdot(\mathbf r_i-\mathbf r_j)-\frac{2\alpha q_i}{\sqrt\pi}\right].$$

The first sum runs over all periodic images except ion $i$. In the second, $j$ runs over one cell. The cosine suffices because $\mathbf G$ and $-\mathbf G$ occur in pairs.

**Evaluating it at oxygen**

Take $\alpha=4/a$ and measure the bracket in units of $1/a$.

*Real space.* The four nearest Hf, at $0.4330a$, give

$$\frac{4\cdot4\,\operatorname{erfc}(1.732)}{0.4330}=0.52861.$$

The six nearest O, at $0.5a$, give $-0.11227$. More distant shells add $-0.00201$, for a total of $0.41433$.

*Reciprocal space.* Write $\mathbf G=2\pi(h,k',l)/a$ and $n^2=h^2+k'^2+l^2$. Each vector has the prefactor

$$\frac{4\pi e^{-4\pi^2n^2/64}}{4\pi^2n^2}=\frac{e^{-\pi^2n^2/16}}{\pi n^2}.$$

Next comes the charge sum.

- Seen from an O site, the other O positions differ by multiples of $a/2$. Their phases cancel unless $h,k',l$ are all even, and then they give $8(-2)=-16$.
- The fcc Hf phases cancel for mixed parity. For all-odd indices the cosine is that of an odd multiple of $\pi/2$, which is zero. For all-even indices they give $16(-1)^{(h+k'+l)/2}$.

The total is therefore $-32$ when all indices are even and $(h+k'+l)/2$ is odd, and zero otherwise. The first contributing shell has six vectors of type (200):

$$6(-32)\frac{e^{-\pi^2/4}}{4\pi}=-1.29573.$$

The (222) and (420) shells add $-0.00414$ and $-0.00005$. The total is $-1.29992$.

*Self term.* Since $q_i=-2$, it is positive: $-2(4)(-2)/\sqrt\pi=9.02703$.

Adding the three parts,

$$V_{\rm O}=(0.41433-1.29992+9.02703)\frac ka=8.1414\,\frac ka.$$

With $k/a=2.8346$ V this is

$$V_{\rm O}=+23.08\ \text{V}.$$

The large self term does not mean that the ion acts on itself. It removes the ion's own Gaussian from the reciprocal sum.

The same formula gives $V_{\rm Hf}=-42.89$ V. At the centre of an empty cube of oxygens, where there is no ion and hence no self term, it gives $V_{\rm empty}=-3.26$ V.

**Why your blocks disagree**

Your cells are neutral, have no dipole, and have an isotropic second moment. For small $G$ the transform of one cell's charge is

$$\sum_jq_je^{-i\mathbf G\cdot\mathbf r_j}\simeq-\frac12\sum_jq_j(\mathbf G\cdot\mathbf r_j)^2=-\frac{G^2}{6}\sum_jq_jr_j^2.$$

Multiplying by $4\pi k/G^2$ and dividing by $\Omega$ gives the mean potential of the infinite block sum:

$$\bar V=-\frac{2\pi k}{3\Omega}\sum_jq_jr_j^2.$$

The block and Ewald potentials are periodic and have the same sources, so they differ by this constant alone.

- **Hf-centred cell.** The twelve edge-midpoint Hf have weight $1/4$ and $r^2=a^2/2$. The eight O have $r^2=3a^2/16$. The moment is $4\cdot3\cdot\frac12-2\cdot8\cdot\frac3{16}=+3$, in units of $a^2$. The shift is $-2\pi k/a=-17.81$ V, and $23.08-17.81=5.27$ V.
- **O-centred cell.** The shared O on faces, edges and corners give $-2(0.75+1.5+0.75)=-6$. The four Hf give $4\cdot4\cdot\frac3{16}=+3$. The moment is $-3$, the shift is $+17.81$ V, and the site potential is 40.89 V.

Differences between sites do not depend on this choice. The useful one here is

$$V_{\rm O}-V_{\rm empty}=26.34\ \text{V}.$$

**What the sign means**

The potential at an O site comes from the other ions, and the nearest of these are four Hf⁴⁺. A negative ion sits where the potential is high relative to other sites, because that lowers its energy. With the Ewald zero this energy is $-2eV_{\rm O}=-46.2$ eV. The sign of $V_{\rm O}$ alone depends on the zero. If the central Hf of the Hf-centred cell is shared among the six Hf sites a distance $a$ away along the axes, the cell is still neutral, dipole-free and isotropic, its moment is $+7$, and the block sum gives $V_{\rm O}=-18.48$ V, while $V_{\rm O}-V_{\rm empty}$ is unchanged.

Now remove the O²⁻ ion and hold the others fixed. The potential at the site is still $V_{\rm O}$, since the removed ion was never included. An electron placed there has potential energy

$$U=-eV_{\rm O}=-23.08\ \text{eV},$$

measured from the cell-average potential. Compared with a distant empty cube, it is lower by 26.34 eV. This difference does not depend on the zero, and it is what shows that the site attracts the electron.

Removing O²⁻ leaves a vacancy of effective charge $+2e$. Removing a neutral oxygen atom leaves two electrons behind, and with both in the vacancy the defect is neutral overall. The missing negative charge also raises the potential nearby. In an adjacent empty cube, at distance $R_0$, it becomes $-3.26+2k/R_0=9.83$ V, still below the value at the vacancy.

The energy $-23.08$ eV also holds for a spread-out electron, provided its density is spherical and lies within $R_0$. There are no other ions in that sphere, so the potential obeys Laplace's equation and its average over any concentric sphere equals its central value.

For the same reason the centre cannot be a potential-energy minimum for a point electron. At $0.3R_0$ from the centre the potential is 24.91 V towards Hf but 21.95 V towards an empty cube. Point ions alone would draw the electron onto Hf. In the solid, the occupied Hf core states oppose this, and the electron's kinetic energy matters too.

**Why this is not the trap depth**

The conduction band of hafnia is built largely from Hf 5d states. $V_{\rm Hf}$ leaves out the attraction of the Hf ion on which such an electron sits, so $V_{\rm O}-V_{\rm Hf}=65.97$ V is not a trap depth. Several other omitted energies are also large:

- **Confinement.** In a hard-walled sphere of radius $R_0$, the lowest kinetic energy is $\pi^2\hbar^2/(2m_eR_0^2)=7.77$ eV.
- **Electron repulsion.** Two electrons in that state, $\psi\propto\sin(\pi r/R_0)/r$, repel by 11.69 eV, found by numerical integration.
- **Dielectric response.** Treat the crystal beyond $R_0$ as a continuum around the charge $+2e$. Its dipoles point outwards and lower the central potential by $(1-1/\varepsilon)2k/R_0$. This is 10.18 V for a rough electronic permittivity of 4.5, and 12.44 V for a rough static value of 20. The cavity radius is itself a choice, and the response varies as its inverse, so these values show only the size of the effect.

Formal charges also exaggerate the ionicity. If every charge is multiplied by 0.65, a rough illustrative factor, $V_{\rm O}$ falls to 15.00 V. With the static response included, the advantage over a distant empty cube is

$$0.65(26.34-12.44)\approx9\ \text{V}.$$

With the cavity radius set to $R_0$, the attraction survives the charge scaling and the dielectric response, but halving that radius would leave only about 1 V. The 9 V is measured against an empty cube, whose nearest ions are also at $R_0$, so the hard-sphere confinement energy is the same there and cancels in this margin. It counts only against an extended conduction state, which the model does not contain. It is of the same size as the margin, as is the repulsion between two electrons, which has not yet been counted. The model therefore explains why the vacancy site is electrostatically favoured and cannot place the level in the gap. That needs an electronic-structure calculation with relaxed ions, for each charge state.

**How this relates to a gate film**

The edge of 0.508 nm is a rough value for cubic hafnia. Pure hafnia is monoclinic at operating temperature, and gate films may be amorphous or polycrystalline, so real oxygen sites are not all equivalent. As a limited guide to distortion, shifting alternate oxygen columns by $\pm0.05a$ along one cube axis, as in the tetragonal phase but with the cell kept cubic, gives 23.42 V with the Ewald zero, and raises $V_{\rm O}-V_{\rm empty}$ from 26.34 V to 26.92 V. A 1% larger $a$ lowers $V_{\rm O}$ by 0.23 V. A field of 5 MV/cm changes the potential by 0.11 V across $R_0$. For this site potential, the formal charges and the missing dielectric response matter far more than these changes. The monoclinic and amorphous structures would need their own sums.
